# Why the electron mass of bixbyite In2O3 is isotropic

## Three oblong contributions that add up to a sphere

Take a crystal whose cell holds three equivalent ions, and suppose that the inverse mass of its conduction electron is a sum of one contribution per ion. Let the first ion contribute the tensor $\mathrm{diag}(p,q,r)$ along the cube edges $x,y,z$, with $p$, $q$ and $r$ all different. This ion sits in a distorted place: by itself it would give three different masses.

Now let the crystal have a threefold axis along the body diagonal $[111]$, which carries $x$ into $y$, $y$ into $z$ and $z$ into $x$. The other two ions are the rotated copies of the first, and so are their contributions:

$$
\begin{pmatrix}p&&\\&q&\\&&r\end{pmatrix}+
\begin{pmatrix}r&&\\&p&\\&&q\end{pmatrix}+
\begin{pmatrix}q&&\\&r&\\&&p\end{pmatrix}
=(p+q+r)\begin{pmatrix}1&&\\&1&\\&&1\end{pmatrix}.
$$

The sum is isotropic. No ion was made more regular, and no fourfold axis was used. One thing was put in by hand: the contributions had no off-diagonal elements. Removing that assumption shows what each symmetry element does.

## What the band edge must satisfy

Bixbyite In$_2$O$_3$ has the space group $Ia\bar3$. Its point group $T_h$ contains inversion, twofold axes along the three cube edges and threefold axes along the four body diagonals, but no fourfold axis. The conduction minimum lies at $\Gamma$ ($\mathbf k=0$) and has one orbital state. "Nondegenerate" means this; spin doubles the state.

Write the Hamiltonian for the cell-periodic part of the wave function as $H(\mathbf k)$, and expand it:

$$
H(\mathbf k)=H_0+\sum_a k_aH_a+\tfrac12\sum_{ab}k_ak_bH_{ab}+\dots
$$

Because the level $|0\rangle$ is separated from all others by a gap, its energy is an analytic function of $\mathbf k$. The term linear in $\mathbf k$ is $\sum_a k_a\langle0|H_a|0\rangle$. It vanishes, since inversion gives $E(-\mathbf k)=E(\mathbf k)$. Second-order perturbation theory then gives

$$
E(\mathbf k)=E_0+\frac{\hbar^2}{2}\sum_{ab}k_aA_{ab}k_b+O(k^4),
$$

$$
\hbar^2A_{ab}=\langle0|H_{ab}|0\rangle+2\,\mathrm{Re}\sum_{n\ne0}\frac{\langle0|H_a|n\rangle\langle n|H_b|0\rangle}{E_0-E_n}.
$$

The factor 2 appears because the second-order energy carries no factor $\tfrac12$, whereas the definition of $A$ does. $A$ is the inverse-mass tensor; it is real and symmetric, so it has six components.

A symmetry operation of the crystal consists of a rotation or reflection $R$ and possibly a fractional translation. It turns a Bloch state at $\mathbf k$ into one at $R\mathbf k$ with the same energy; the translation adds just a phase. Hence $E(R\mathbf k)=E(\mathbf k)$. Comparing the quadratic terms for every $\mathbf k$ gives $R^{\mathsf T}AR=A$, or, since $R^{\mathsf T}=R^{-1}$,

$$
RAR^{\mathsf T}=A .
$$

Spin-orbit coupling does not spoil this. Inversion combined with time reversal keeps the two spin states degenerate at every $\mathbf k$, so their common energy is half the trace of $H(\mathbf k)$ over the pair. That trace is analytic as long as the pair stays separated from other levels, and it has the same symmetry.

## What each axis contributes

**Twofold axes.** The rotation about $z$ sends $(k_x,k_y,k_z)$ to $(-k_x,-k_y,k_z)$. The terms $k_xk_z$ and $k_yk_z$ change sign, so $A_{xz}=A_{yz}=0$. The rotation about $y$ likewise removes $A_{xy}$. Three diagonal elements remain, with nothing to relate them: twofold axes alone allow three masses.

**One threefold axis.** Replace $(k_x,k_y,k_z)$ by $(k_z,k_x,k_y)$ in the quadratic form. It becomes

$$
A_{xx}k_z^2+A_{yy}k_x^2+A_{zz}k_y^2+2A_{xy}k_zk_x+2A_{yz}k_xk_y+2A_{zx}k_yk_z .
$$

This must equal the original form. The coefficients of $k_x^2$ and $k_y^2$ give $A_{xx}=A_{yy}$ and $A_{yy}=A_{zz}$; call the common value $\alpha$. Those of $k_xk_y$ and $k_yk_z$ give $A_{xy}=A_{yz}$ and $A_{yz}=A_{zx}$; call this value $\beta$. With the unit vector $\mathbf n=(1,1,1)/\sqrt3$, for which every element of $\mathbf n\mathbf n^{\mathsf T}$ is $\tfrac13$,

$$
A=(\alpha-\beta)\,\mathbf 1+3\beta\,\mathbf n\mathbf n^{\mathsf T}.
$$

The inverse mass is $\alpha+2\beta$ along $[111]$ and $\alpha-\beta$ across it. One threefold axis therefore leaves two masses.

**A second threefold axis.** If $\beta\neq0$, the direction $\mathbf n$ is singled out by $A$, and every symmetry operation must map it to $\pm\mathbf n$. A rotation by $120^\circ$ about a different body diagonal does not do so: the only line it preserves is its own axis. Hence $\beta=0$ and

$$
A=\frac{1}{m^*}\,\mathbf 1 .
$$

Geometrically, an ellipsoid of revolution about two different axes is a sphere. A twofold axis along a cube edge would serve equally well as the second element, since it removes off-diagonal elements.

**The absent fourfold axis.** A single fourfold axis along $z$ exchanges $k_x^2$ and $k_y^2$. It ties $A_{xx}$ to $A_{yy}$ but leaves $A_{zz}$ free, as in a tetragonal crystal. It is thus neither needed for the isotropy nor sufficient for it.

Symmetry fixes the shape of $A$. It says nothing about the value of $m^*$, which depends on bonding and on the positions of the ions.

## What the distorted indium sites contribute

Let $P_i$ project on the orbitals of ion $i$, so that $\sum_iP_i=1$, and let $G=\sum_{n\neq0}|n\rangle\langle n|/(E_0-E_n)$. Inserting $\sum_iP_i$ after the left-hand state splits the tensor into site shares, $A=\sum_iS_i$, with

$$
\hbar^2S_{i,ab}=\mathrm{Re}\,\langle0|P_i\,(H_{ab}+2H_aGH_b)|0\rangle ,
$$

symmetrized in $a$ and $b$. Other ways of splitting are possible, so the individual shares are a convention; their sum is not.

A symmetry operation is represented by a unitary operator $U$ with $UH(\mathbf k)U^\dagger=H(R\mathbf k)$. Differentiating once at $\mathbf k=0$ gives $UH_bU^\dagger=\sum_aR_{ab}H_a$, and differentiating twice gives one factor $R$ for each index of $H_{ab}$. Moreover, $U$ commutes with $G$, changes $|0\rangle$ by a phase at most, and moves $P_i$ to the image site $Ri$. Inserting $U^\dagger U$ between the factors gives $S_i=R^{\mathsf T}S_{Ri}R$, or

$$
S_{Ri}=R\,S_i\,R^{\mathsf T}.
$$

Equivalent sites have equally anisotropic shares, turned relative to each other. Their sum over one family of sites is unchanged by every $R$, so by the previous section it is a multiple of $\mathbf 1$.

Numbers require a model. The following one has one $s$ orbital on each of the 16 indium ions of the primitive cell and three $p$ orbitals on each of the 24 oxygen ions, in an orthogonal basis. The lattice constant is 1.01 nm. The coordinates are rough values for In$_2$O$_3$: In at $(\tfrac14,\tfrac14,\tfrac14)$ and $(0.466,0,\tfrac14)$, and O at $(0.390,0.154,0.382)$. The $s$ level lies 4.0 eV above the $p$ level. For a bond of length $d$ and direction $\mathbf u$, the hopping from $s$ to $p_a$ is $2.5f(d)\,u_a$ eV, and the hopping between $p_a$ and $p_b$ on two oxygens is $f(d)[0.5u_au_b-0.1(\delta_{ab}-u_au_b)]$ eV, where

$$
f(d)=\left(\frac{d_c^2-d^2}{d_c^2-d_0^2}\right)^2\quad(d<d_c),
$$

and $f=0$ beyond $d_c$. Here $(d_0,d_c)$ is $(0.217,0.34)$ nm for In–O and $(0.28,0.40)$ nm for O–O. Energies and hoppings are round model parameters. Direct In–In hopping and all other orbitals are left out.

The indium ions form two families. Each of the four 8b ions has six oxygens at 0.217 nm and lies on a threefold axis. Each of the twelve 24d ions has three pairs, at 0.213, 0.219 and 0.221 nm, and lies on a twofold axis. In units of $1/m_0$, with $m_0$ the free-electron mass, the principal values of the shares are

- one 8b ion: 0.2596, 0.3104, 0.3104;
- one 24d ion: 0.2644, 0.3339, 0.3637.

The spread of the 24d share is $0.0993/0.3207=31\%$ of its mean. Unequal bond lengths are not needed for this: at the ideal positions In $x=\tfrac12$ and O $(\tfrac38,\tfrac18,\tfrac38)$, where all six bonds are equal, the spread is 49%. The four 8b ions have their special axes along the four body diagonals $\mathbf n_j$. The off-diagonal elements of $\sum_j\mathbf n_j\mathbf n_j^{\mathsf T}$ cancel and each of its diagonal elements is $4\times\tfrac13$, so it equals $\tfrac43\mathbf 1$. The family adds up to

$$
4(0.3104)+\tfrac43(0.2596-0.3104)=1.174
$$

in every direction. For the 24d family it is enough to know that the sum is isotropic, because rotation preserves the trace: $12\,(0.2644+0.3339+0.3637)/3=3.848$. The oxygen ions together give $-0.213$; a share defined in this way need not be positive. Altogether, with one more digit kept,

$$
\frac{m_0}{m^*}=1.1739+3.8479-0.2134=4.8084,\qquad m^*=0.208\,m_0 .
$$

Diagonalizing $H(\mathbf k)$ at small $\mathbf k$ and taking finite differences gives $0.20797\,m_0$ along $[100]$, $[110]$, $[111]$ and $[3\bar12]$, the same as the perturbation formula to all printed digits.

To separate shape from value, move the ions within the same space group, to In $x=0.450$ and O $(0.385,0.165,0.390)$, with the lattice constant and model parameters held fixed. The mass rises by 27%, to $0.264\,m_0$, while the tensor remains isotropic to rounding error. Spin-orbit coupling on oxygen, set to a deliberately large 0.3 eV, lowers the original mass by 0.3%, to $0.2074\,m_0$, and also leaves it isotropic.

## What nondegeneracy contributes

Consider a level at $\Gamma$ with three orbital states, which transform like $x,y,z$ under the rotations. To second order its energies are the eigenvalues of a $3\times3$ matrix $W(\mathbf k)$, each of whose elements is a quadratic form. The twofold axes allow only squares on the diagonal and only $k_xk_y$ in $W_{xy}$. The threefold axis supplies the other elements by cyclic exchange. In units of $\hbar^2/2m_0$,

$$
W_{xx}=Lk_x^2+Mk_y^2+Nk_z^2,\qquad W_{xy}=Pk_xk_y ,
$$

with real constants $L,M,N,P$ by time reversal.

Along $[100]$ the matrix is diagonal, and the three inverse masses are $L$, $N$ and $M$. Along $[111]$ every $k_a^2$ and every $k_ak_b$ equals $k^2/3$. All diagonal elements are then $(L+M+N)k^2/3$ and all off-diagonal ones $Pk^2/3$, so the inverse masses are $(L+M+N+2P)/3$ once and $(L+M+N-P)/3$ twice. The threefold axes are all present, yet the energies depend on direction. The symmetry makes only the trace isotropic, because $\mathrm{Tr}\,W$ is a single invariant quadratic form.

In the model, the highest valence level at $\Gamma$, 3.48 eV below the conduction minimum, is of this kind. Its values of $m_0/m$ are $-1.21,\ 0.77,\ 3.19$ along $[100]$ and $-0.79,\ 1.77,\ 1.77$ along $[111]$. Both sets add up to 2.75. Some are positive, so these branches rise away from $\Gamma$: the valence maximum of this model lies elsewhere, and 3.48 eV is the gap at $\Gamma$, not the smallest gap. For a single state the matrix is its own trace, which is why nondegeneracy matters.

## Where the missing fourfold axes do show

**At higher order in $\mathbf k$.** A twofold rotation combined with inversion is a mirror, so $E$ is even in each component of $\mathbf k$. It is also unchanged by cyclic exchange. At fourth order this leaves two expressions,

$$
k_x^4+k_y^4+k_z^4,\qquad k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2 .
$$

Both are also unchanged when $k_x$ and $k_y$ are exchanged, which is what a fourfold axis would add. So the sphere is warped at order $k^4$, but in the same way as in a crystal with fourfold axes. At sixth order two cyclic sums appear that such an exchange would interchange:

$$
k_x^4k_y^2+k_y^4k_z^2+k_z^4k_x^2,\qquad k_x^2k_y^4+k_y^2k_z^4+k_z^2k_x^4 .
$$

In $T_h$ they may have different coefficients. Their difference is $(k_x^2-k_y^2)(k_y^2-k_z^2)(k_x^2-k_z^2)$, the lowest-order term that betrays the missing axes. In the model, doubling $k$ from 0.3 to 0.6 nm$^{-1}$ raises the energy difference between $[100]$ and $[111]$ as $k^{4.01}$, and that between the fourfold partners $[210]$ and $[120]$ as $k^{5.95}$.

**Under strain.** Here they show already in the masses. For strains $\varepsilon$ along the cube edges, the twofold and threefold axes allow the linear response

$$
\delta A_{xx}=c_1\varepsilon_{xx}+c_2\varepsilon_{yy}+c_3\varepsilon_{zz}
$$

and its cyclic copies; a fourth constant describes shear. Stretching along $z$ alone gives $\delta A_{xx}=c_3\varepsilon_{zz}$, $\delta A_{yy}=c_2\varepsilon_{zz}$ and $\delta A_{zz}=c_1\varepsilon_{zz}$. A fourfold axis along $z$ would force $c_2=c_3$; without it, three different masses result.

For a 1% stretch along $z$, with the lateral lengths and the fractional coordinates held fixed, the model gives

$$
m_x=0.21305,\quad m_y=0.21292,\quad m_z=0.20605\quad(m_0).
$$

The loss of the threefold axes separates $m_x$ from $m_z$ by 3.4%. The absence of fourfold axes separates $m_x$ from $m_y$ by 0.06%. Both figures depend on the assumed distance law: if the hoppings change under strain as $d^{-2}$, $d^{-3}$ or $d^{-4}$ instead, they become 4.0, 3.8, 3.6% and 0.04, 0.07, 0.09%. Relaxation of the ions within the strained cell is not included. A 1% stretch along $[111]$ preserves one threefold axis, and two masses appear, as derived above: 0.2098 along it and 0.2113 across.

## The contributions weighed in a conducting film

Take a transparent-conductor film with $n=10^{20}$ cm$^{-3}=0.1$ nm$^{-3}$ and a mobility of 50 cm$^2$/Vs at 300 K, both rough typical values. For a spherical Fermi surface with two spin states,

$$
k_F=(3\pi^2n)^{1/3}=(2.961)^{1/3}\ \mathrm{nm}^{-1}=1.436\ \mathrm{nm}^{-1}.
$$

With $\hbar^2/2m_0=0.0381$ eV nm$^2$, the parabolic Fermi energy is $0.0381\times2.062/0.208=0.378$ eV. The effects left out of the parabolic, isotropic band have the following sizes in the model.

- **Nonparabolicity.** The band energy at $k_F$ is about 0.338 eV, 11% below the parabolic value. The mass defined by $\hbar^2k/(dE/dk)$ along $[100]$ is $0.258\,m_0$, 24% above that at the minimum.
- **Cubic warping.** The energies along $[100]$ and $[111]$ differ by 0.42 meV, or 0.13% of the band energy.
- **Missing fourfold axes.** The energies along $[210]$ and $[120]$ differ by $8\times10^{-4}$ meV, several hundred times less than the warping.
- **Temperature.** $k_BT=26$ meV is 8% of the band energy, so the electron gas is degenerate even though the band edge is not.
- **Scattering.** The time $\tau=m^*\mu/e=5.9$ fs, taken with the mass at the minimum, gives $\hbar/\tau=111$ meV. In a degenerate gas the mass at $k_F$ is the better choice; with $0.258\,m_0$ the values become 7.3 fs and 90 meV. Either way the broadening is more than 200 times the warping found with these parameters.

The two directional figures indicate orders of magnitude only. Changing the O–O cutoff to 0.36 or 0.45 nm turns the warping into $-0.07$ or $+0.99$ meV and the fourfold difference into $-1\times10^{-3}$ or $+2\times10^{-3}$ meV. Adding an In–In hopping of $-0.2f(d)$ eV with $(d_0,d_c)=(0.335,0.45)$ nm lowers the mass to $0.12\,m_0$ and raises its increase at $k_F$ from 24% to 46%. In all these cases the mass at this filling changes appreciably with energy and hardly at all with direction. In the unstrained crystal, warping cannot make the conductivity depend on direction, though it may change its size: without a magnetic field the conductivity is itself a symmetric second-rank tensor obeying $R\sigma R^{\mathsf T}=\sigma$. It is therefore isotropic even when the Fermi surface is not a sphere.

Beside the real material, the model mass is of the right size: measured values for In$_2$O$_3$ are roughly $0.2\,m_0$. Since the model mass depends on the chosen parameters, this agreement is not a test of the model, and the second and third digits say nothing about the real material. The model's valence bands deserve less trust. The position of their top at $\Gamma$ is set by two simple O–O hoppings, while their width there, 7.1 eV, owes more to the In–O hopping: it is 5.3 eV with In–O hopping alone and 2.3 eV with O–O hopping alone. Real films can depart from the assumed crystal through strain, doping and disorder. In the model, a 1% stretch along a cube edge makes the mass anisotropic by about 3%, whereas filling to $10^{20}$ cm$^{-3}$ raises it by 24%. In a polycrystalline film of unstrained grains, the band-edge mass does not depend on how the grains are oriented, though grain boundaries may still make transport directional. An amorphous film has no threefold axes at all. If its mass is isotropic, the reason must be statistical: an average over local surroundings with no preferred direction, not the symmetry argument given here.

The remaining digits are in the numerical output below.

## Computed results

```
Free masses, one threefold axis: 2
Free masses, two threefold axes: 1
Free masses, twofold axes only: 3
Invariants of order 2, 4, 6 in T_h: [1, 2, 4]  in O_h: [1, 2, 3]
Strain-response constants in T_h, O_h: [4, 3]
Lattice constant: 1.01 nm; In x: 0.466; O x,y,z: (0.39, 0.154, 0.382)
E_s-E_p, V_sp, V_pp_sigma, V_pp_pi: 4.0, 2.5, 0.5, -0.1 eV
Reference lengths In-O, O-O: 0.217, 0.28 nm; cutoffs 0.34, 0.4 nm
Six In-O lengths at 8b site (nm): [0.2172 0.2172 0.2172 0.2172 0.2172 0.2172]
Six In-O lengths at 24d site (nm): [0.2129 0.2129 0.2188 0.2188 0.2211 0.2211]
Gap at Gamma: 3.480 eV; next conduction level higher by 3.400 eV
m0/m tensor diagonal: [4.80842 4.80842 4.80842]
Largest relative departure from isotropy: 5.6e-16
m/m0 by finite differences [100],[110],[111],[3-12]: [0.20797 0.20797 0.20797 0.20797]
Effective mass m*/m0: 0.2080
Principal m0/m shares of one 8b In: [0.2596 0.3104 0.3104]
Principal m0/m shares of one 24d In: [0.2644 0.3339 0.3637]
Summed m0/m shares, 4 In 8b, 12 In 24d, 24 O: [1.1739, 3.8479, -0.2134]
Changed coordinates In x 0.45, O (0.385, 0.165, 0.39): m*/m0 = 0.2636, departure 7.0e-16
Stretch 1% along z: m_x, m_y, m_z (m0): [0.21305 0.21292 0.20605]
Stretch 1% along [111]: m along, across (m0): 0.20985, 0.21128
With O spin-orbit 0.3 eV: m*/m0 = 0.20740, relative spread 6.2e-10
Threefold valence level lies 3.480 eV below the minimum
Its m0/m along [100]: [-1.2125  0.7729  3.1903] sum 2.7507
Its m0/m along [111]: [-0.7868  1.7688  1.7688] sum 2.7507
Power of k, [100] against [111]: 4.01
Power of k, fourfold partners [210] against [120]: 5.95
Density 1e+20 cm^-3, mobility 50.0 cm2/Vs, T 300.0 K
Fermi wavevector: 1.4360 1/nm; parabolic Fermi energy: 0.3778 eV
Band energy at that k along [100],[110],[111] (eV): [0.33779 0.3375  0.33737]
Mass hbar^2 k/(dE/dk) there along [100]: 0.2581 m0
Warping [100]-[111] there: 0.425 meV
Fourfold-partner difference there: 7.61e-04 meV
Thermal energy kT: 25.85 meV
Scattering time: 5.91 fs; hbar/tau: 111.3 meV
```
